## Worked problem: oxygen vacancies on a polar LaGaO₃ film

### Statement

A LaGaO₃ film of thickness $t$ lies on TiO₂-terminated SrTiO₃(001). It starts with a LaO plane at the interface and ends with a GaO₂ plane at the surface. With the formal charges La³⁺, Ga³⁺ and O²⁻, the film planes carry $+e$ and $-e$ per surface cell in turn, while the SrO and TiO₂ planes are neutral. Here $e>0$ is the elementary charge.

Removing a surface oxygen as a neutral atom leaves two electrons behind. They move to the conduction band of SrTiO₃ at the interface. Let $n$ be the number of such vacancies per area.

The model rests on these premises:

- The film is coherent with the substrate, so its surface cell has the area $A=a^2$. For $a$ take the room-temperature lattice constant of SrTiO₃, 3.905 Å (compiled value, Yubo Zhang 2017).
- Film planes are equally spaced, with two planes per cell height $c$. The assumed height is $c=$ 0.39 nm, and a film of $m$ cells has $t=mc$.
- The film is a linear dielectric of permittivity $\varepsilon=\varepsilon_r\varepsilon_0$, with an assumed $\varepsilon_r=$ 25.
- The vacancy charge lies in a sheet at the surface and the transferred electrons in a sheet at the interface. No other charge compensates the film, and there is no field outside it.
- At zero film field, an isolated vacancy costs $C=C_0+\mu$, where $\mu$ is the chemical potential of an oxygen atom relative to half the energy of an O₂ molecule. The assumed value is $C_0=$ 7.0 eV.
- Short-range repulsion and filling of the interface band add $\gamma n^2/2$ per area, with an assumed $\gamma=$ 0.5 eV nm².
- The density $n$ is continuous, and the configurational entropy of the vacancies is left out.

The film is in equilibrium with oxygen gas at $T=$ 1000 K, where $\mu=$ −1.7 eV. The parameters $c$, $\varepsilon_r$, $C_0$, $\gamma$ and $a$ are held fixed.

**(a)** Find the field in the vacancy-free film and the amount by which each added cell lowers the formation energy of the first vacancy.

**(b)** Find the critical thickness $t_c$ and the smallest whole number of cells at which vacancies are stable.

**(c)** For a film of 10 cells, find the vacancy density, the remaining field and the potential drop.

**(d)** The oxygen pressure is raised by a factor of 10000 at constant temperature. What happens to a film of three cells? Treat the gas as ideal.

### Solution

**The field.** Between the LaO and GaO₂ planes of one cell, the displacement due to the plane charges is $e/A$. Between one cell and the next it is zero. Each region fills half the cell, so the average is

$$P_0=\frac{1}{c}\,\frac{e}{A}\,\frac{c}{2}=\frac{e/A}{2}.$$

On average, the film therefore acts like a capacitor with charge density $+P_0$ at the interface and $-P_0$ at the surface. Vacancies add $+2en$ at the surface, and their electrons add $-2en$ at the interface. Gauss's law then gives a field pointing from the interface to the surface,

$$E=\frac{P_0-2en}{\varepsilon}.$$

**The energy.** The field energy per area is $t\varepsilon E^2/2$. Adding the vacancy terms gives the grand potential per area,

$$\Omega(n)=Cn+\frac{\gamma n^2}{2}+\frac{t\,(P_0-2en)^2}{2\varepsilon}.$$

Its derivative is the energy needed to form one more vacancy:

$$G(n,t)=\frac{\partial\Omega}{\partial n}=C+\gamma n-\frac{2et}{\varepsilon}(P_0-2en).$$

The last term is the energy gained when two electrons cross the potential drop $Et$.

**The equilibrium density.** The second derivative, $\gamma+t(2e)^2/\varepsilon$, is positive, so $\Omega$ has one minimum on $n\ge 0$. If $G(0,t)\ge 0$, the minimum is at $n=0$. The sign of $G(0,t)=C-2eP_0t/\varepsilon$ changes at

$$t_c=\frac{\varepsilon C}{2eP_0}.$$

For $t>t_c$, setting $G=0$ gives

$$n=\frac{2eP_0t/\varepsilon-C}{\gamma+t(2e)^2/\varepsilon}
=\frac{P_0}{2e}\,\frac{t-t_c}{t+t_\gamma},\qquad t_\gamma=\frac{\varepsilon\gamma}{(2e)^2}.$$

The density starts from zero at $t_c$ and tends to $P_0/(2e)$ as $t\to\infty$. Since $P_0=(e/A)/2$, this limit is one vacancy per four surface cells.

**(a) Field and formation energy.** The cell area is $A=$ 0.152 nm², which gives $P_0=$ 0.525 C/m². The field in the vacancy-free film is

$P_0/\varepsilon=$ 2.37 V/nm.

The formation energy $G(0,t)$ of the first vacancy falls linearly with thickness, at the rate

$2eP_0/\varepsilon=$ 4.75 eV/nm.

Multiplying by $c$ gives a decrease of 1.85 eV for each added cell.

**(b) Critical thickness.** The zero-field cost is

$C=$ 7.0 eV + (−1.7 eV) = 5.30 eV.

Division by the rate found in (a) gives

$t_c=$ (5.30 eV)/(4.75 eV/nm) = 1.12 nm,

or 2.86 cell heights. Vacancies are thus stable from three cells upward.

**(c) The film of 10 cells.** Its thickness is $t=$ 3.90 nm. The length set by the repulsion is $t_\gamma=$ 0.173 nm, and the limiting density is $P_0/(2e)=$ 1.64 nm⁻². Hence

$n=$ (1.64 nm⁻²) × (2.78 nm)/(4.07 nm) = 1.12 nm⁻².

This is 0.171 vacancies per surface cell, or 68.3 % of the limiting density. The remaining field is

$E=(P_0-2en)/\varepsilon=$ 0.751 V/nm.

The potential drop follows from $Et$, or independently of the field from the condition $G=0$:

$$Et=\frac{C+\gamma n}{2e}.$$

Both routes give 2.93 V. As $t\to\infty$, the drop tends to the finite value $[C+\gamma P_0/(2e)]/(2e)=$ 3.06 V, so the field falls as $1/t$ in that limit.

**(d) Higher oxygen pressure.** For an ideal gas at constant temperature, the chemical potential of O₂ rises by $k_BT\ln(p_2/p_1)$. An oxygen atom takes half of this:

$$\Delta\mu=\frac{k_BT}{2}\ln\frac{p_2}{p_1}.$$

Here $\Delta\mu=$ 0.397 eV, so $C$ rises to 5.70 eV. Because $t_c$ is proportional to $C$, and $C$ is linear in $\mu$,

$$\Delta t_c=\frac{\varepsilon}{2eP_0}\,\Delta\mu.$$

The shift is 0.0836 nm, and the new critical thickness is 1.20 nm, or 3.08 cell heights.

A film of three cells has $t=$ 1.17 nm, which lies between the two critical thicknesses. At the lower pressure it holds $n=$ 0.0652 nm⁻². At the higher pressure, its first vacancy would cost

$G(0,t)=$ 5.70 eV − (4.75 eV/nm)(1.17 nm) = 0.143 eV.

This cost is positive, so the equilibrium density is zero: the rise in pressure removes the vacancies from the three-cell film. Vacancies are now stable from four cells upward.

### Results

| Quantity in the model | Lower pressure | Higher pressure |
|---|---:|---:|
| Zero-field cost $C$ (eV) | 5.30 | 5.70 |
| Critical thickness $t_c$ (nm) | 1.12 | 1.20 |
| Smallest film with vacancies (cells) | 3 | 4 |
| Vacancy density at three cells (nm⁻²) | 0.0652 | 0 |